# Langevin's Capture Coefficient for Electrons at Oppositely Charged Traps

## Result and conventions

An electron that drifts and diffuses towards a point trap of charge \(+Ze\) is captured with the rate coefficient

\[
C=\frac{Ze\,\mu}{\varepsilon},\qquad \varepsilon=\kappa\varepsilon_0 .
\]

Here \(e>0\) is the elementary charge, \(\mu\) the electron mobility and \(\kappa\) the static relative permittivity. If the electron density far from the trap is \(n_\infty\), one empty trap captures \(K=Cn_\infty\) electrons per unit time. The charge in the numerator is that of the trap; the electron's own charge is already contained in \(\mu\).

SI units are used. In Gaussian units \(C=4\pi Ze\mu/\kappa\). For a mobility in cm²/Vs and \(C\) in cm³/s, inserting \(e/\varepsilon_0\) gives

\[
C\simeq 1.81\times10^{-6}\,\frac{Z\mu}{\kappa}.
\]

The medium is uniform and isotropic, the carriers are dilute, and each trap is treated separately. Two lengths control the validity of the result:

\[
r_c=\frac{Ze^2}{4\pi\varepsilon kT},\qquad
r_s=\sqrt{\frac{Ze}{4\pi\varepsilon F}} .
\]

At the Coulomb radius \(r_c\) the attraction energy equals \(kT\). At \(r_s\) the trap's field equals the applied field \(F\). The mean free path, and the distance within which collisions bring the electron to the lattice temperature, must be much shorter than \(r_c\), and the radius \(a\) at which an electron is irreversibly bound must be much smaller than both \(r_c\) and \(r_s\).

## Drift without an applied field

The trap's field points outward and has magnitude \(E=Ze/(4\pi\varepsilon r^2)\). The electron velocity is \(\mathbf v=-\mu\mathbf E\), so the electron moves inward with speed

\[
v_{\rm in}=\frac{\mu Ze}{4\pi\varepsilon r^2}.
\]

In steady state, continuity requires

\[
\nabla\cdot(n\mathbf v)=\mathbf v\cdot\nabla n+n\nabla\cdot\mathbf v=0 .
\]

Outside the trap \(\nabla\cdot\mathbf E=0\), because the space charge of the dilute electrons is neglected. For constant \(\mu\) it follows that \(\nabla\cdot\mathbf v=0\), so \(n\) is constant along each drift line. All lines arrive from the distant region, where \(n=n_\infty\); hence \(n=n_\infty\) everywhere. The number crossing a sphere per unit time is

\[
K=4\pi r^2 n_\infty v_{\rm in}
=4\pi r^2n_\infty\frac{\mu Ze}{4\pi\varepsilon r^2}
=\frac{Ze\mu}{\varepsilon}n_\infty .
\]

The growth of the area cancels the fall of the speed, so no capture radius remains. Division by \(n_\infty\) gives \(C\).

## Drift with an applied field

Let the applied field drive electrons at speed \(\mu F\) far from the trap. The total field is still divergence-free outside the trap, and \(n=n_\infty\) is still a solution. On a sphere with \(a<r_s\) the trap's field exceeds \(F\), so the drift is inward at every point. The applied field has zero net flux through this closed surface, and Gauss's law again gives \(K=n_\infty Ze\mu/\varepsilon\).

Far upstream, the captured lines fill a tube of cross-section \(\sigma\), through which \(n_\infty\mu F\sigma\) electrons pass per unit time. Equating this to \(K\) gives

\[
\sigma=\frac{Ze}{\varepsilon F}=4\pi r_s^2 .
\]

The radius of the tube is therefore \(2r_s\). The cross-section diverges as \(F\to0\), but the coefficient \(C=\sigma\mu F\) does not. Where the assumptions above hold, a device code can therefore use \(C\) directly, or let \(\sigma\) vary as \(1/F\); at high fields neither rule is reliable.

Suppose now that the mobility depends on the local field strength but the velocity stays antiparallel to \(\mathbf E\). The drift lines then keep their shape, so \(\sigma\) is unchanged. The captured current is fixed by what enters the tube upstream, where the speed is \(v(F)\). With drift alone,

\[
C_F=\sigma v(F)=\frac{Ze}{\varepsilon}\frac{v(F)}{F}.
\]

## Diffusion and the capture radius

Diffusion needs a separate calculation, because an absorbing trap lowers the density next to it. Set \(F=0\). The potential energy is

\[
U(r)=-\frac{Ze^2}{4\pi\varepsilon r},\qquad \frac{U}{kT}=-\frac{r_c}{r}.
\]

The drift velocity is mobility times force divided by \(e\), that is \(-(\mu/e)\nabla U\). For non-degenerate carriers the Einstein relation is \(D=\mu kT/e\). The outward particle flux is then

\[
\mathbf J=-D\nabla n-\frac{\mu}{e}n\nabla U
=-D\left(\nabla n+\frac{n}{kT}\nabla U\right)
=-D\,e^{-U/kT}\nabla\!\left(n e^{U/kT}\right).
\]

The last form follows from the product rule. In steady state the inward current \(K=-4\pi r^2J_r\) is the same at every radius. Solving for the derivative gives

\[
\frac{d}{dr}\left(n e^{-r_c/r}\right)=\frac{K}{4\pi D}\,\frac{e^{-r_c/r}}{r^2}.
\]

Since \(d(e^{-r_c/r})/dr=(r_c/r^2)e^{-r_c/r}\), integration from \(a\) to infinity yields

\[
n_\infty-n(a)e^{-r_c/a}
=\frac{K}{4\pi Dr_c}\left(1-e^{-r_c/a}\right).
\]

The prefactor is Langevin's coefficient:

\[
4\pi Dr_c
=4\pi\,\frac{\mu kT}{e}\,\frac{Ze^2}{4\pi\varepsilon kT}
=\frac{Ze\mu}{\varepsilon}=C .
\]

The explicit temperature cancels; \(C\) still varies with temperature through \(\mu\) and \(\kappa\).

For a perfectly absorbing sphere \(n(a)=0\), and therefore

\[
C_a=\frac{C}{1-e^{-r_c/a}} .
\]

If \(a\ll r_c\), the correction is exponentially small and \(C_a\to C\). If \(a\gg r_c\), then \(1-e^{-r_c/a}\simeq r_c/a\) and \(C_a\to4\pi Da\), the diffusion rate to a neutral sphere. The second limit depends on the radius of the target; the first does not.

### Finite binding speed

Suppose that electrons at \(a\) are bound at the rate \(K=4\pi a^2s\,n(a)\), where \(s\) has the dimension of speed. Write \(q=e^{-r_c/a}\) and insert \(n(a)=K/(4\pi a^2s)\) in the integrated equation:

\[
n_\infty=K\left[\frac{1-q}{C}+\frac{q}{4\pi a^2s}\right].
\]

Hence

\[
C_s=\frac{K}{n_\infty}
=\frac{C}{1-q+qC/(4\pi a^2s)} .
\]

The small factor \(q\) expresses the confinement by the Coulomb well: an electron deep inside it usually returns to the binding region many times before it can escape. A moderate \(s\) then hardly affects the result. As \(s\to0\), however, \(C_s\to4\pi a^2s/q\), and Langevin's formula fails.

### Diffusion and applied field together

A uniform density has no diffusion current, so it also satisfies the full drift-diffusion equation in an applied field. It violates only the condition \(n(a)=0\). To see how far this disturbance reaches, integrate the zero-field equation from \(a\) to \(r\) and normalize at infinity:

\[
\frac{n(r)}{n_\infty}=
\frac{1-\exp[-r_c(1/a-1/r)]}{1-\exp(-r_c/a)} .
\]

Close to the sphere, \(1/a-1/r\simeq(r-a)/a^2\), so the depleted layer has thickness \(a^2/r_c\). For \(a\ll r_c\) and \(a\ll r_s\) this layer lies where the trap's field dominates. To leading order, the density outside it is uniform and the captured current is again \(Cn_\infty\).

A numerical solution shows the size of the remaining deviation. The axisymmetric equation was solved by finite volumes with exponentially weighted fluxes, on 160 radial and 40 angular intervals, with the density held at \(n_\infty\) on a sphere of radius \(10r_c\). For \(a=0.15r_c\) and \(F=2.76\,kT/(er_c)\), the rate on this mesh is \(1.007C\). About half of this excess is discretization error: the converged rate is \(1.004C\), and it does not change when the outer sphere is moved to \(25r_c\). The remaining 0.4% is the effect of the finite sink size.

A large target behaves differently. If \(a>r_s\), the sphere also intercepts lines that would have passed a point trap. Let \(c\) be the cosine of the angle from the upstream pole and \(\beta=(r_s/a)^2\). The inward drift speed at the surface is \(\mu F(c+\beta)\), which is positive for \(c>-\beta\). Drift alone therefore gives

\[
C_{\rm large}=2\pi a^2\mu F\int_{-\beta}^{1}(c+\beta)\,dc
=\pi a^2\mu F(1+\beta)^2
=C\frac{(1+\beta)^2}{4\beta},
\]

where the last step uses \(C=4\pi r_s^2\mu F\). For \(a=3r_c\) and the same field, \(\beta=0.040\), and this estimate is \(6.7C\). The finite-volume solution, which includes diffusion, gives \(12.2C\). With the field removed and the outer density still fixed at \(10r_c\), it gives \(4.8C\). This zero-field value depends on the outer boundary: for an infinite medium the formula for \(C_a\) gives \(3.5C\), whereas the value in the field does not change when the boundary is moved out. The independence of field is thus a property of small sinks.

## Velocity saturation near the trap

The trap's field becomes strong at small \(r\), where a constant mobility is doubtful. As a model, take

\[
\mu(E)=\frac{\mu}{1+\mu E/v_{\rm sat}},\qquad
b^2=\frac{Ze\mu}{4\pi\varepsilon v_{\rm sat}},
\]

so that \(\mu E/v_{\rm sat}=b^2/r^2\). Set \(F=0\) and keep the Einstein relation at the lattice temperature, which neglects carrier heating. Then \(D(r)=D/(1+b^2/r^2)\). For \(a\to0\), integrating the flux equation gives

\[
\frac{n_\infty}{K}=\frac{1}{4\pi D}\int_0^\infty
e^{-r_c/r}\left(1+\frac{b^2}{r^2}\right)\frac{dr}{r^2}.
\]

With \(u=r_c/r\) and \(dr/r^2=-du/r_c\), this becomes

\[
\frac{n_\infty}{K}=\frac{1}{4\pi Dr_c}\int_0^\infty
e^{-u}\left(1+\frac{b^2u^2}{r_c^2}\right)du
=\frac1C\left(1+\frac{2b^2}{r_c^2}\right).
\]

The integrals used are \(\int_0^\infty e^{-u}du=1\) and \(\int_0^\infty u^2e^{-u}du=2\). The saturated coefficient is \(C/(1+2b^2/r_c^2)\).

## Worked example: trapped holes in silicon dioxide

Consider electrons photo-injected into a 100 nm thermal SiO₂ film that contains singly charged trapped holes. The temperature is 300 K and the applied field 0.05 MV/cm. Rough typical material values are \(\mu=20\) cm²/Vs, \(\kappa=3.9\), an effective mass of half the electron mass and \(v_{\rm sat}=2\times10^7\) cm/s. The trap density \(N=10^{15}\) cm⁻³ and the current density \(10^{-6}\) A/cm² are chosen.

The coefficient is

\[
C=1.81\times10^{-6}\times\frac{20}{3.9}
=9.28\times10^{-6}\ {\rm cm^3/s}
=9.28\times10^{-12}\ {\rm m^3/s}.
\]

The characteristic lengths are \(r_c=14.3\) nm and \(r_s=8.6\) nm. The drift speed is \(\mu F=10^6\) cm/s, so

\[
\sigma=\frac{C}{\mu F}=9.28\times10^{-12}\ {\rm cm^2}.
\]

An electron survives for a mean time \(1/(CN)=108\) ps. For independent, randomly placed traps, each given the far-upstream cross-section \(\sigma\), the fraction captured in crossing the film of thickness \(L\) is estimated as

\[
1-e^{-N\sigma L}=1-e^{-0.0928}=0.089 .
\]

For a uniformly injected current this is too high by roughly 20%, because traps close to either electrode capture less. Near the entry electrode the tube has not reached its full width, and the trap's image charge narrows it further; near the exit electrode part of the trap's field ends on the metal and electrons can leave the film before they are caught. With the trap's image charges between ideal metal planes, drift alone gives a fraction of about 0.075, and including diffusion gives about 0.07 (the electron's own image force is left out in both). The estimate describes the start of filling. The current density corresponds to \(n=6.24\times10^6\) cm⁻³, so a given trap captures \(Cn\simeq58\) electrons per second while it is empty. Its mean filling time is about 17 ms if it lies away from the electrodes, and longer close to them. After capture the centre is neutral, and this coefficient no longer applies to it.

### Size of the neglected effects

**Velocity saturation.** In the applied field, drift alone gives \(C_F/C=1/(1+10^6/(2\times10^7))=0.952\). In the trap's own field, with \(F=0\), \(b^2/r_c^2=0.0181\) and the ratio is \(1/1.036=0.965\). These factors belong to two different limiting cases. The reduction when the applied field and diffusion act together is not calculated here, and it need not lie between them.

**Final binding.** For constant mobility, the drift speed in the trap's field reaches the root-mean-square thermal speed at 2.1 nm. Take this as \(a\), and let \(s\) be one quarter of the mean thermal speed, the one-way thermal flux per unit density. The zero-field formula gives \(C_s/C=0.996\), and at this fixed radius \(s\) would have to fall by a factor of about 200 to halve the rate. The applied field helps the electron escape from the well: solving the drift-diffusion equation with the same \(a\) and \(s\) at 0.05 MV/cm gives 0.989, and a fall of \(s\) by a factor of about 70 then halves the rate.

**Mean free path.** Estimating it as root-mean-square speed times \(\mu m^*/e\), where \(m^*\) is the effective mass, gives 0.94 nm, or 7% of \(r_c\). With temperature, mass and permittivity held fixed, it would equal \(r_c\) at \(\mu\simeq300\) cm²/Vs. The drift picture requires the mean free path to be a small fraction of \(r_c\), so a mobility only a few times below this value is not low enough for an accurate rate. Collisions must also remove the electron's excess energy within a distance much shorter than \(r_c\), which is assumed here. Otherwise an electron can cross the well without losing enough energy, and the energy loss must be calculated.

**Quantum transport.** The thermal wavelength is 6.1 nm, and the product of mean free path and thermal wavenumber is 0.67. Successive free flights are therefore not clearly separated. The mobility should be regarded as an empirical input, and the error of using a local mobility inside the well is not determined here.

**Electrodes and other traps.** For a trap at mid-film between ideal metal planes, the summed field of the trap's image charges at distance \(r_c\) along the film normal is 1.1% of the trap's field. The electron's own image charges pull it towards the nearer electrode; their two largest terms give \(r_c^2[(L-2r_c)^{-2}-(L+2r_c)^{-2}]\simeq0.03\) of the trap's attraction. Traps close to an electrode are less well described, and 29% of the film lies within \(r_c\) of one electrode or the other. The captured fraction is therefore an estimate. The mean trap spacing is 100 nm, seven times \(r_c\).

**Time scales.** The diffusion time \(r_c^2/D\) is 3.9 ps, short compared with the 108 ps lifetime but not very short compared with the 10 ps drift time across the film. The steady-state rate applies because the current is steady and a trap takes far longer, about 17 ms, to fill. A lattice vibration of roughly 0.06 eV has a period of 0.07 ps, which supports the static permittivity at distances near \(r_c\).

**Carrier density and injection.** The screening length is about 0.9 mm, and the density times the cubed thermal wavelength is \(1.4\times10^{-12}\), so screening and degeneracy are negligible. For a rough 3.1 eV barrier, the semiclassical tunnelling exponent through the film, evaluated at the mean barrier height, is about 1200. Tunnelling therefore cannot supply the current, and the example assumes injection by light. The field is 0.5% of a rough breakdown field of 10 MV/cm. If the trapped holes are spread uniformly, their mean field \(eNL/(2\varepsilon)\) at the film surfaces is about 5% of the applied field; it is neglected here.

### Use for real devices

The example is a thick oxide at low field, not a memory cell during programming. Tunnel oxides are typically no more than about 10 nm thick, less than \(r_c\), so their electrodes cut into the capture region. Programming fields of several MV/cm also heat the electrons. Already at 1 MV/cm the saturation model gives \(v(F)=v_{\rm sat}/2\), which for drift alone halves the rate relative to \(C\), while \(r_s\) shrinks to 1.9 nm. The assumption of a small binding radius then fails, and the formula should not be used without an energy-loss model. The departure starts at lower fields: with the \(a\) and \(s\) used above and a constant mobility, the drift-diffusion rate is \(0.95C\) at 0.2 MV/cm, \(0.86C\) at 0.5 MV/cm and \(0.80C\) at 1 MV/cm, so in this model \(\sigma\) already falls faster than \(1/F\) before saturation and heating are added.

The mobility must describe motion between trapping events. A measured mobility already reduced by repeated trapping would count the same process twice. At an operating temperature of 358 K, with \(\kappa\) fixed, \(r_c\) falls to 12.0 nm; \(C\) must then be recalculated with the mobility at that temperature.
